# Névot-Croce and Debye-Waller factors for X-ray reflection near the critical angle

## 1. What dimensions and flux conservation allow

Let a flat interface reflect the amplitude $r_F$, and let its height acquire a symmetric distribution of rms width $\sigma$. If the lateral scale of the height plays no part, the lengths available are $\sigma$ and the inverse normal wavenumbers $1/k_0$ (above) and $1/k_1$ (below), so $r/r_F$ depends on $k_0\sigma$ and $k_1\sigma$ alone. A height $h$ enters through phases $e^{i(\text{wavenumber})h}$. Each power of $h$ therefore brings a factor $i$ and one wavenumber, and the mean of $h$ is zero. This suggests

$$\frac{r}{r_F}=1-\sigma^2\left(a k_0^2+b k_0k_1+d k_1^2\right)+\dots$$

with real numbers $a,b,d$. Two conditions fix them if the interface acts as a laterally uniform transition layer.

- In total reflection without absorption, $k_1=i\kappa$. No flux can leave except in the specular beam, so $|r/r_F|=1$ and the bracket must be imaginary for every $k_0$ and $\kappa$. Its real part is $ak_0^2-d\kappa^2$, hence $a=d=0$.
- For weak contrast, $k_1\to k_0$, a sheet at depth $z$ reflects with round-trip phase $e^{2ik_0z}$. The Gaussian mean of this phase is $e^{-2k_0^2\sigma^2}$, hence $b=2$.

The expected form is $1-2k_0k_1\sigma^2$. If the surface can also scatter into other directions, the first condition lapses and a term in $k_0^2$ is allowed. That is the origin of the Debye-Waller form. The polynomial shape was assumed here; section 4 derives it for the uniform layer, and section 5 recovers it only in the limits of short and long lateral scales.

## 2. Conventions and matching

The time factor is $e^{-i\omega t}$, $z$ points into the material, and the light is s-polarized, so that the field and its gradient are continuous. With vacuum wavenumber $k$, grazing angle $\theta$ and refractive index squared $1-2\delta+2i\beta$,

$$k_0=k\sin\theta,\qquad k_1=\sqrt{k_0^2-K^2},\qquad K^2=k^2(2\delta-2i\beta),$$

with $\operatorname{Im}k_1\ge0$, so that the transmitted wave decays. The real critical wavenumber is $k_c=k\sqrt{2\delta}$, and $K=k_c$ when $\beta=0$.

Write the field as $Ae^{ik_0z}+Be^{-ik_0z}$ above and $Ce^{ik_1z}+De^{-ik_1z}$ below. At an interface at $z=h$, continuity of the field and of its slope (divided by $ik_0$) gives

$$Ae^{ik_0h}+Be^{-ik_0h}=Ce^{ik_1h}+De^{-ik_1h},$$
$$Ae^{ik_0h}-Be^{-ik_0h}=\frac{k_1}{k_0}\left(Ce^{ik_1h}-De^{-ik_1h}\right).$$

Half the sum, multiplied by $e^{-ik_0h}$, and half the difference, multiplied by $e^{ik_0h}$, are

$$A=\frac{k_0+k_1}{2k_0}Ce^{i(k_1-k_0)h}+\frac{k_0-k_1}{2k_0}De^{-i(k_0+k_1)h},$$
$$B=\frac{k_0-k_1}{2k_0}Ce^{i(k_0+k_1)h}+\frac{k_0+k_1}{2k_0}De^{i(k_0-k_1)h}.$$

For $h=0$ and $D=0$ these give the Fresnel amplitudes $r_F=(k_0-k_1)/(k_0+k_1)$ and $t_F=2k_0/(k_0+k_1)$.

## 3. Two averages

For a Gaussian height, completing the square in the exponent gives

$$\langle e^{iqh}\rangle=\int\frac{dh}{\sqrt{2\pi}\,\sigma}\,e^{-h^2/2\sigma^2+iqh}=e^{-q^2\sigma^2/2}.$$

The integral converges for every complex $q$, so the result also holds for complex $k_1$.

**Common lower amplitudes.** Suppose that $C$ and $D$ are the same beneath all heights. Averaging the matching equations multiplies the coefficients containing $k_0+k_1$ by $e^{-(k_0-k_1)^2\sigma^2/2}$ and those containing $k_0-k_1$ by $e^{-(k_0+k_1)^2\sigma^2/2}$. With no wave from below, $D=0$, and

$$r=\frac{\langle B\rangle}{\langle A\rangle}=r_F\exp\left\{-\frac{\sigma^2}{2}\left[(k_0+k_1)^2-(k_0-k_1)^2\right]\right\}.$$

The squares cancel and the cross terms add to $4k_0k_1$, so

$$\boxed{r_{NC}=r_F\,e^{-2k_0k_1\sigma^2}}$$

This is the Névot-Croce result. The same average gives $t=C/\langle A\rangle=t_F\,e^{(k_0-k_1)^2\sigma^2/2}$.

**Common incident amplitude.** Fix $A=1$ instead, and let each patch reflect on its own. With $D=0$, dividing the equation for $B$ by that for $A$ gives $r(h)=r_Fe^{2ik_0h}$, whose average is

$$r_{DW}=r_F\,e^{-2k_0^2\sigma^2}.$$

The two results differ because a ratio of averages is not an average of ratios. Neither assumption follows from the matching equations. Which amplitude is common depends on how the height varies along the surface.

## 4. The laterally averaged layer

If the field cannot resolve the lateral variation, it sees the mean of $k_z^2$ at each depth. For Gaussian heights this is $k_0^2-K^2\Phi(z/\sigma)$, where $\Phi$ is the cumulative normal distribution. Let $\psi$ be the field in this profile and $\psi_s$ the field at the sharp step, both with unit incident amplitude. The profiles differ by

$$\delta k^2(z)=-K^2\left[\Phi(z/\sigma)-\Theta(z)\right],$$

where $\Theta$ is the unit step. Define $W=\psi_s\psi'-\psi_s'\psi$. The two wave equations give $W'=-\delta k^2\,\psi_s\psi$. Deep in the material both fields are proportional to $e^{ik_1z}$, so $W=0$. Far above, inserting $e^{ik_0z}+r_Fe^{-ik_0z}$ and $e^{ik_0z}+re^{-ik_0z}$ gives $W=2ik_0(r_F-r)$. Integrating $W'$ over all $z$,

$$r-r_F=\frac{i}{2k_0}\int\delta k^2\,\psi_s\psi\,dz.$$

The difference $\delta k^2$ is odd in $z$, so its integral vanishes. Its first moment is

$$\int z\,\delta k^2\,dz=-K^2\left(-\frac{\sigma^2}{4}-\frac{\sigma^2}{4}\right)=\frac{K^2\sigma^2}{2},$$

each half-line contributing equally after integration by parts.

Replacing $\psi$ by $\psi_s$ costs only third order. The identity shows that $r-r_F$ is at most of order $\sigma$, so in the layer $\psi-\psi_s$ is a constant of that order plus a variation of order $\sigma^2$. The constant multiplies $\int\delta k^2\psi_s\,dz=O(\sigma^2)$, and the variation is integrated over a width of order $\sigma$. Both give $O(\sigma^3)$.

Near the step $\psi_s=t_F(1+ik_1z)+O(z^2)$, so $\psi_s^2=t_F^2(1+2ik_1z)+O(z^2)$, and

$$r-r_F=\frac{i}{2k_0}\,2ik_1t_F^2\,\frac{K^2\sigma^2}{2}+O(\sigma^3)=-\frac{k_1t_F^2K^2\sigma^2}{2k_0}+O(\sigma^3).$$

With $t_F^2=4k_0^2/(k_0+k_1)^2$ and $K^2=(k_0-k_1)(k_0+k_1)$,

$$r=r_F\left(1-2k_0k_1\sigma^2\right)+O(\sigma^3).$$

The Névot-Croce exponential thus has the correct second-order term for this layer. Its higher terms are an approximation. A smooth density gradient with the same profile gives the same specular reflection, so specular data alone cannot separate it from fine roughness.

## 5. A real surface and its lateral scale

Now let the surface be $z=h(x)=\sum_q h_qe^{iqx}$, corrugated along the beam, with $\langle h\rangle=0$ and $\sum_q|h_q|^2=\sigma^2$. A scattered wave with lateral wavenumber $k\cos\theta+q$ has normal wavenumbers

$$k_0(q)=\sqrt{k^2-(k\cos\theta+q)^2},\qquad k_1(q)=\sqrt{k_0(q)^2-K^2}.$$

Let $[f]$ be the value below minus the value above at $z=0$, with the fields continued to that plane. Expand the field as $\psi_0+\psi_1+\psi_2$ in powers of $h$. The flat-surface field has $[\psi_0]=[\psi_0']=0$, $[\psi_0'']=K^2t_F$ and $[\psi_0''']=iK^2k_1t_F$.

**First order.** Continuity at $z=h$ requires $[\psi_1]=0$ and $[\psi_1']=-hK^2t_F$. Each component is $a_qe^{ik_1(q)z}$ below and $a_qe^{-ik_0(q)z}$ above, so $i[k_0(q)+k_1(q)]a_q=-h_qK^2t_F$. Since $K^2=k_0(q)^2-k_1(q)^2$,

$$a_q=ih_qt_F\left[k_0(q)-k_1(q)\right].$$

**Second order, specular part.** Let $\langle\,\cdot\,\rangle_q$ denote the mean weighted by $|h_q|^2/\sigma^2$, and put $S=\langle k_0(q)-k_1(q)\rangle_q$. Then $\langle h\psi_1\rangle=i\sigma^2t_FS$ at $z=0$, and $[\psi_1'']=K^2\psi_1$. The laterally averaged conditions are

$$[\psi_2]=-\langle h[\psi_1']\rangle-\tfrac12\sigma^2[\psi_0'']=\tfrac12\sigma^2K^2t_F,$$
$$[\psi_2']=-\langle h[\psi_1'']\rangle-\tfrac12\sigma^2[\psi_0''']=-i\sigma^2K^2t_F\left(S+\tfrac12k_1\right).$$

Let the specular corrections be $R_2e^{-ik_0z}$ above and $T_2e^{ik_1z}$ below. The first condition gives $T_2=R_2+\tfrac12\sigma^2K^2t_F$. The second is $i(k_1T_2+k_0R_2)=[\psi_2']$. Eliminating $T_2$,

$$(k_0+k_1)R_2=-\sigma^2K^2t_F(k_1+S).$$

Using $K^2/(k_0+k_1)=k_0-k_1$ and $t_F(k_0-k_1)=2k_0r_F$,

$$\frac{r}{r_F}=1-2k_0\sigma^2\left[k_1+\langle k_0(q)-k_1(q)\rangle_q\right]+\dots$$

To this order in $\sigma$, both factors are limits of this formula.

- For short lateral scales, $k_0(q)-k_1(q)=K^2/[k_0(q)+k_1(q)]$ tends to zero. The bracket becomes $k_1$, which is Névot-Croce.
- For long scales, $q\to0$ and the bracket becomes $k_1+k_0-k_1=k_0$, which is Debye-Waller.

At small angles $k_0(q)^2\approx k_0^2-2kq$. Near the critical angle the change $2k|q|$ matters when it is comparable with $k_c^2$, so there the crossover length $1/|q|$ is about $2k/k_c^2$. Well above the critical angle the change must be compared with $k_0^2$, and the crossover length shrinks to about $2k/k_0^2$. For much shorter lateral scales, as long as $|q|\ll k$, both $k_0(q)$ and $k_1(q)$ have modulus near $\sqrt{2k|q|}$. Then $|k_0(q)-k_1(q)|\approx k_c^2/(2\sqrt{2k|q|})$, and in this range the second-order term approaches the Névot-Croce limit only as $|q|^{-1/2}$. The expansion in $h$ needs $|k_0(q)|\sigma\ll1$, that is $1/|q|\gg2k\sigma^2$. For shorter scales it overstates the diffuse loss.

## 6. Behaviour near the critical angle

Take $\beta=0$ first. For $k_0<k_c$, $k_1=i\sqrt{k_c^2-k_0^2}$, and the Névot-Croce factor is a pure phase. It shifts the standing wave but leaves $|r|^2=1$. The Debye-Waller factor reduces the reflectance by $e^{-4k_0^2\sigma^2}$ although the material absorbs nothing. The missing flux is in the diffuse waves. With $|t_F|^2=4k_0^2/k_c^2$, a component that propagates above and is evanescent below carries the relative flux

$$|a_q|^2\frac{k_0(q)}{k_0}=|h_q|^2\,4k_0k_0(q),$$

because then $|k_0(q)-k_1(q)|^2=k_c^2$. This equals its share of the specular loss, $4k_0|h_q|^2\operatorname{Re}[k_0(q)-k_1(q)]$.

The ratio of the two reflectances is

$$\frac{|r_{NC}|^2}{|r_{DW}|^2}=\begin{cases}e^{4k_0^2\sigma^2}, & k_0\le k_c,\\[2pt] \exp\left[\dfrac{4k_c^2\sigma^2}{1+k_1/k_0}\right], & k_0\ge k_c,\end{cases}$$

where the second line uses $k_0-k_1=k_c^2/(k_0+k_1)$. The ratio rises to $e^{4k_c^2\sigma^2}$ at the critical angle. As $k_1/k_0$ then grows from 0 towards 1, it falls to $e^{2k_c^2\sigma^2}$, not to 1. The two forms agree at large angles only if $k_c\sigma\ll1$.

With absorption, $k_1^2=2i\beta k^2$ at $k_0=k_c$, so $\operatorname{Re}k_1=k\sqrt\beta$. The Névot-Croce reflectance factor there is $\exp(-4k_ck\sqrt\beta\,\sigma^2)$, slightly below 1.

If data that follow Névot-Croce are fitted with Debye-Waller, equating $4k_0^2\sigma_{app}^2$ to $4k_0\operatorname{Re}(k_1)\sigma^2$ gives the apparent roughness

$$\sigma_{app}=\sigma\sqrt{\operatorname{Re}k_1/k_0}.$$

A fitted roughness that grows with angle in this way is what the wrong factor produces, but it does not prove it. In the example of section 7, true Debye-Waller data with a density 3% above the assumed value give 0.98, 1.37 and 1.47 nm at 1.1, 1.5 and 3.0 critical angles, and a 12% normalization error gives 1.12, 1.31 and 1.45 nm.

## 7. Example: an oxide surface before metal deposition

Consider the bare surface of an SiO2 dielectric, measured before interconnect metal is deposited on it. Rough inputs are wavelength 0.154 nm (8.05 keV), density 2.2 g/cm³, $\beta=1.0\times10^{-7}$ and $\sigma=1.5$ nm. With 30 electrons per formula unit of molar mass 60.08 g/mol, the electron density is $n_e\approx660$ nm⁻³. Neglecting dispersion corrections, and with $r_e$ the classical electron radius, $\delta=r_e\lambda^2n_e/2\pi\approx7.0\times10^{-6}$. Then

$$k=\frac{2\pi}{0.154}=40.8\ \text{nm}^{-1},\qquad k_c=k\sqrt{2\delta}=0.153\ \text{nm}^{-1},$$

the critical angle is $\theta_c=0.215^\circ$, and $k_c\sigma=0.230$. Without absorption, the Debye-Waller reflectance factor at $\theta_c$ is $e^{-4(0.230)^2}=0.81$. The ratio NC/DW is 1.23 there and tends to 1.11 at large angles.

With absorption the reflectances are as follows. The digits belong to the rough inputs: with $\delta\approx7.1\times10^{-6}$ and $\beta\approx9.2\times10^{-8}$, which include dispersion corrections, the Fresnel and NC entries at $\theta_c$ rise by about 0.011. The last column comes from numerical integration of the wave equation through the layer of section 4.

| $\theta/\theta_c$ | Fresnel | NC | DW | layer |
|---|---|---|---|---|
| 0.8 | 0.963 | 0.961 | 0.841 | 0.961 |
| 1.0 | 0.715 | 0.702 | 0.579 | 0.703 |
| 1.1 | 0.169 | 0.152 | 0.131 | 0.152 |
| 1.5 | 0.0213 | 0.0149 | 0.0132 | 0.0150 |
| 3.0 | 8.67e-4 | 1.45e-4 | 1.30e-4 | 1.45e-4 |

At the listed angles Névot-Croce stays within about 0.2% of the layer's reflectance; the gap grows with $k_0\sigma$, to about 1% at $6\theta_c$ and 4% at $8\theta_c$. Debye-Waller is 18% below it at $\theta_c$ and still 10% below at $3\theta_c$. Fitting Debye-Waller to the layer values returns 0.97, 1.29 and 1.46 nm at 1.1, 1.5 and 3.0 critical angles, instead of 1.5 nm.

Near $\theta_c$ the crossover length is $2k/k_c^2=3.5$ µm; at $3\theta_c$ it is about 0.4 µm. These are orders of magnitude. For the Gaussian correlation below, the second-order loss is halfway between the two limits at $\xi\approx3$ µm at $\theta_c$, but at about a third of $2k/k_0^2$ between $2\theta_c$ and $5\theta_c$. There it also overshoots the Debye-Waller value by about 13% of the gap between the limits before settling. For heights with correlation function $\sigma^2e^{-x^2/2\xi^2}$, the second-order bracket of section 5 was averaged numerically at $\theta_c$ and placed in an exponential, which is an interpolation beyond second order. The reflectance factor is 0.978 for $\xi=0.01$ µm, 0.968 for 0.1 µm, 0.934 for 1 µm, 0.842 for 10 µm and 0.814 for 100 µm. The Névot-Croce value is 0.982. The first two values lie outside the range of the expansion, which needs $\xi\gg2k\sigma^2\approx0.18$ µm, and they overstate the loss. An estimate to leading order in the contrast but to all orders in $\sigma$ gives about 0.981 and 0.972.

**Comparison with real samples.** A roughness of 1.5 nm is high for a polished oxide, which is usually well below 1 nm. At 0.5 nm the exponent $4k_c^2\sigma^2$ is nine times smaller, about 0.023, and the choice of factor matters little. Real surfaces have nonzero correlation lengths; in the Gaussian-correlation model, for $\sigma=1.5$ nm and lengths between 0.01 and 0.1 µm this lowers the reflectance at $\theta_c$ by roughly 0.1 to 1% relative to Névot-Croce. Instrumental effects can be larger. An rms angular spread of 0.003° changes the Névot-Croce reflectance at $\theta_c$ from 0.702 to 0.674. At $\theta_c$ a beam 0.1 mm high is only 75% intercepted by a 20 mm sample. This loss shrinks as the angle increases, whereas the Debye-Waller loss grows. Using p instead of s polarization changes the Fresnel reflectance at $\theta_c$ by a relative $5\times10^{-6}$. A thin oxide film also reflects from its lower interface, which this half-space model omits.

## 8. Use in a calculation

Compute $k_1$ with $\operatorname{Im}k_1\ge0$ and keep it complex in the exponent. Replacing it by its modulus would create a false loss in total reflection. For a stack, apply the two averaged factors of section 3 to each interface matrix, referred to that interface's mean plane. The averages factorize if the heights of different interfaces are independent, and the assumption of common lower amplitudes is then made at each one. At short lateral scales the averaged profile depends only on the height distribution of each interface, as long as the interfaces do not cross, so the same factorized form is the approximation to use for conformal films. It needs each layer to be much thicker than $\sigma$, and $|K|\sigma$ small for the densest layer. For 2 nm of Ta ($\delta\approx4.0\times10^{-5}$, $\beta\approx3.3\times10^{-6}$) on the oxide, its reflectance differs from that of the averaged profile by up to 0.2% at $\sigma=0.3$ nm, 8% at 1 nm and 29% at 1.5 nm. In such cases integrate through the averaged profile instead.

At and above the critical angle the crossover length is about $2k/k_0^2$, which equals $2k/k_c^2$ at $\theta_c$ and shrinks as the angle grows, so one surface can pass from one regime to the other along a scan. Use Névot-Croce when the lateral scale is far below that length, $|K|\sigma$ is small and $k_0\sigma$ is not much above 1. Use Debye-Waller when the scale is far above that length and the detector rejects the diffuse waves. These leave at angles differing from the specular one by about $q/k_0$, so a wide detector slit recovers part of the loss. In the example at $\theta_c$ this offset is only 0.01° for $1/q=35$ µm and 0.004° for 100 µm. Between the limits, the bracket of section 5 gives the leading correction when $k_0\sigma$ and $|K|\sigma$ are small and the lateral scale is well above $2k\sigma^2$.
